How Large Is the Quasi-Steady Error in Dry-Oxide Growth?

**Question.** The Deal-Grove law for thermal oxidation treats the oxidant dissolved in the oxide as if it were in a steady state at every moment, although the oxide is growing. How large is the resulting error when a thick oxide grows in dry oxygen, and how does it depend on thickness, diffusivity, reaction rate and oxidant concentration?

**Answer.**

**The problem without the approximation**

Let a flat oxide of thickness X(t) grow on a surface that is bare at t = 0. Oxidant molecules enter from the gas, diffuse through the oxide and react at its inner interface. New oxide forms there and pushes the older oxide outward. I measure x from the gas surface into the oxide, in a frame that moves with the older oxide. If the oxide does not deform after it has formed, it is at rest in this frame, so the dissolved oxidant moves by diffusion alone:

C_t = D C_xx, for 0 < x < X(t).

Subscripts t and x denote derivatives, and a prime will denote a time derivative of X. The diffusivity D is constant. The gas keeps the surface concentration at C(0,t) = C*.

Let N be the number of oxidant molecules consumed per volume of oxide formed. The word "consumed" matters: if part of the oxidant leaves in a gaseous product, N is larger than the number that stays in the oxide. Let C_i = C(X,t) be the concentration at the interface, and let the reaction be of first order with rate constant k:

N X' = k C_i.

The flux arriving at the interface has two tasks. In a time dt a layer of new oxide of thickness X' dt appears. Its formation consumes N X' dt molecules per area, and the layer must also be filled with dissolved oxidant, C_i X' dt. Therefore

−D C_x(X,t) = (N + C_i) X'.

**The quasi-steady law and the two time scales**

The approximation drops C_t from the diffusion equation and C_i beside N in the interface balance. Then C_xx = 0, the profile is a straight line, and the flux is the same everywhere:

D (C* − C_i)/X = N X'.

Inserting C_i = N X'/k and multiplying by X gives

N X X' + (D N/k) X' = D C*.

Integration from X = 0, followed by multiplication by 2/N, gives the Deal-Grove law

X² + A X = B t, with A = 2D/k and B = 2 D C*/N.

The usual form of the law also contains a gas-side transfer coefficient h, with A = 2D(1/k + 1/h). Holding the surface at C* takes h as infinite.

When X is much larger than A, growth is parabolic: X² = B t and X' = B/(2X).

Diffusion across the film takes a time of order X²/D. If the concentrations at both ends are held fixed, the slowest disturbance has the form sin(πx/X) and decays in the shorter time X²/(π²D). The film thickness changes appreciably in the time X/X' = 2X²/B. The ratio of diffusion time to growth time is

(X²/D)/(2X²/B) = B/(2D) = C*/N.

I call this ratio ε. Had the elapsed time X²/B been used for growth, the ratio would have been 2ε. Such a comparison fixes the order of magnitude but not the coefficient.

The thickness has cancelled because both times grow as X². The diffusivity has cancelled because faster diffusion speeds up relaxation and parabolic growth alike. What remains is a ratio of amounts. With a straight profile falling to zero at the interface, the film holds C*X/2 dissolved molecules per area, while N X have been consumed to make it. The stored amount is thus a fraction ε/2 of the consumed amount.

**The error, with its coefficient**

The error in time can be found from the full equations. Define the first moment of the dissolved oxidant,

M(t) = ∫ x C dx, taken from 0 to X.

Because the upper limit moves,

M' = X C_i X' + ∫ x C_t dx.

Replace C_t by D C_xx and integrate by parts:

∫ x C_t dx = D X C_x(X,t) − D ∫ C_x dx = D X C_x(X,t) + D (C* − C_i).

The interface balance turns D C_x(X,t) into −(N + C_i)X'. Hence

M' = X C_i X' − X (N + C_i) X' + D (C* − C_i)
 = −N X X' + D (C* − C_i).

The two terms containing X C_i X' cancel. Using C_i = N X'/k once more,

N X X' + (D N/k) X' + M' = D C*.

Integrating from X = 0, where M = 0, and multiplying by 2/N gives

X² + A X + 2M/N = B t.

No quasi-steady assumption has been made here. The Deal-Grove law lacks the term 2M/N. Let t_DG = (X² + A X)/B be its time for reaching a given thickness. The true time within this model is longer by

t − t_DG = 2M/(N B) = M/(D C*).

To bound M, note that C stays between 0 and C*. By the maximum principle for the diffusion equation, a value outside this range would first have to appear at a boundary, and the gas surface is held at C*. Suppose the interface had a maximum above C*. The profile would then have to rise, or at least not fall, towards it. But the balance requires −D C_x = k C_i(1 + C_i/N), which is positive, so the profile falls. Suppose instead that C_i became slightly negative and was the minimum. The same balance would then make the profile rise towards the interface, which contradicts a minimum there.

With 0 ≤ C ≤ C*, the moment obeys 0 ≤ M ≤ C*X²/2, so

0 ≤ t − t_DG ≤ X²/(2D).

Since t_DG is at least X²/B, the error relative to t_DG is at most

[X²/(2D)]/(X²/B) = B/(2D) = ε.

This bound holds for any thickness and any reaction constant, within the stated model and for growth from a bare surface.

The thickness predicted at a given time is bounded too. Let X_DG be the Deal-Grove thickness at the time when the true thickness is X. Since 2M/N ≤ εX²,

X_DG² + A X_DG = B t ≤ (1 + ε)X² + A X.

Put Y = X√(1 + ε). The right-hand side is no larger than Y² + A Y, so X_DG ≤ Y. The thickness is therefore overestimated by at most the fraction √(1 + ε) − 1, which is less than ε/2.

**From the linear to the parabolic regime**

For small ε, the actual value of the error follows from the quasi-steady profile. That profile differs from the true one by a relative amount of order ε, which affects M only at the next order. Put r = X/A. The steady flux balance D(C* − C_i)/X = k C_i, with k = 2D/A, gives

C_i = C*/(1 + kX/D) = C*/(1 + 2r).

The profile C = C* − (C* − C_i)x/X has the moment

M = C*X²/2 − (C* − C_i)X²/3 = X²(C*/6 + C_i/3).

The delay is therefore

t − t_DG = [X²/(6D)] [1 + 2/(1 + 2r)] = [X²/(6D)] (3 + 2r)/(1 + 2r).

Divide by t_DG = X²(1 + r)/(rB), and use B/(6D) = ε/3:

(t − t_DG)/t_DG = (ε/3) (2r² + 3r)/[(1 + r)(1 + 2r)].

The denominator multiplies out to 2r² + 3r + 1, so the result can be written

(t − t_DG)/t_DG = (ε/3) {1 − 1/[(1 + r)(1 + 2r)]}.

For r much less than 1 this is εr: a very thin film relaxes quickly compared with its reaction-limited growth. The error rises with r and approaches ε/3 in the parabolic regime, where the delay is X²/(6D). At leading order the parabolic regime is thus the worst case for the time to a given thickness, and even there the error is one third of the bound. The relative error in thickness at a given time behaves differently. It is the time error multiplied by (1 + r)/(1 + 2r), which gives (ε/3)(2r² + 3r)/(1 + 2r)². This is largest at r = 3/2, where it equals 3ε/16, and it falls to ε/6 in the parabolic limit.

**A second route in the parabolic limit**

If the reaction is so fast that C_i = 0, the full problem has a similarity solution. Put X = 2λ√(Dt) and

C = C* {1 − erf[x/(2√(Dt))]/erf λ}.

This satisfies the diffusion equation and both end conditions. At the interface the arriving flux is

−D C_x = C* √D exp(−λ²)/(√π erf λ √t),

and the consumption is N X' = Nλ√(D/t). Equating them gives

ε = √π λ exp(λ²) erf λ.

For small λ, erf λ = (2/√π)(λ − λ³/3 + …) and exp(λ²) = 1 + λ² + …. Their product is (2/√π)(λ + 2λ³/3 + …). With u = 2λ²,

ε = 2λ² + 4λ⁴/3 + … = u + u²/3 + …,

so u = ε − ε²/3 + …. Since X² = 4λ²Dt = 2uDt, the true parabolic constant is

2uD = B(1 − ε/3 + …).

The time to a given thickness is longer by the fraction ε/3, in agreement with the moment calculation. At a given time, the square root makes the thickness smaller by the fraction ε/6.

In this limit X² remains proportional to t. A parabolic constant fitted to thickness data would therefore absorb the correction. The error enters when B is calculated from D, C* and N, or when one of these is inferred from B.

A numerical solution of the full moving-boundary equations tests the coefficient where ε is large enough to see it. In the parabolic limit, the relative time error divided by ε is 0.3329 for ε = 0.01 and 0.3213 for ε = 0.3, against the leading value 1/3. For ε = 0.01 and r = 0.2, 1 and 5 it is 0.1347, 0.2774 and 0.3278, where the formula gives 0.1349, 0.2778 and 0.3283.

**Numbers for silicon carbide**

Take a 500 nm oxide on the carbon face of SiC, grown in pure dry O2 at 1473 K and 760 Torr. The net reaction is

SiC + 3/2 O2 → SiO2 + CO.

Each SiO2 unit costs 1.5 O2 molecules, part of whose oxygen leaves as CO. An oxide density of 2.2 g/cm³ and a molar mass of 60.08 g/mol give 2.205×10²² SiO2 units per cm³, so

N = 1.5 × 2.205×10²² = 3.308×10²² cm⁻³.

For the dissolved oxygen I take C* = 5.0×10¹⁶ cm⁻³, a rough typical value. Then

ε = 5.0×10¹⁶/3.308×10²² = 1.5×10⁻⁶.

With the rough value D = 2.0×10⁶ nm²/s, the parabolic constant is

B = 2 × 2.0×10⁶ × 1.512×10⁻⁶ = 6.05 nm²/s.

The diffusion time is X²/D = 250000/(2.0×10⁶) = 0.125 s. The parabolic growth time scale 2X²/B is 8.27×10⁴ s, and the ratio of the two is again 1.5×10⁻⁶.

In purely parabolic growth, the film takes X²/B = 4.13×10⁴ s, or 11.5 h. The quasi-steady law misses a delay of X²/(6D) = 0.021 s, a fraction 5.0×10⁻⁷ of that time. The corresponding thickness error is 1.3×10⁻⁴ nm, far below the size of an atom. It has meaning only as an average over the area.

With a rough linear rate B/A = 0.10 nm/s, A is 60.5 nm and r is about 8.3. The linear term raises the growth time to 4.63×10⁴ s, while the relative quasi-steady error remains 5.0×10⁻⁷ to two figures. The growth is thus close to parabolic, but dropping the linear term would be a far larger error than the quasi-steady one: A/X is 12 %.

**What limits the prediction in practice**

The inputs are meant to lie in the range of carbon-face oxidation near this temperature; they are not measurements of a particular wafer. Several effects outside the quasi-steady question are much larger than ε:

- With a rough activation energy of 1.2 eV, an error of 1 K changes B by 0.64 %. The effect is proportional to the activation energy; 2 eV would give about 1.1 %.
- If C* is proportional to pressure, an error of 1 Torr changes B by 0.13 %.
- Real oxidation can start faster than the Deal-Grove law. If the first 20 nm grew in no time at all, 0.57 % of the growth time would be saved.
- If the linear rate on the silicon face is taken as ten times lower, with B unchanged, the growth time is multiplied by 1.97. The 500 nm film is then no longer in the parabolic regime.
- If all the CO burned to CO2 at the interface, each SiC unit would need 2 O2 instead of 1.5. With A held fixed, the time would rise by 33 %. This is an upper estimate for that process.

The reverse reaction is not a comparable concern. A rough reaction Gibbs energy of −800 kJ/mol puts the equilibrium O2 pressure near 10⁻¹⁹ atm for 1 atm of CO; a change of 25 kJ/mol in this energy shifts that pressure by a factor of about 4. The model's interface concentration is C*/(1 + 2r), about 6 % of the surface value, which corresponds to about 0.06 atm of O2. This comparison assumes that the CO pressure at the interface is not vastly above 1 atm.

**When the estimate changes or fails**

A value of ε near 10⁻⁶ belongs to dry O2 near atmospheric pressure. At fixed temperature, if C* is proportional to pressure, so is ε. In steam the dissolved concentration is much higher. Taking roughly 3.0×10¹⁹ cm⁻³, and three H2O molecules per SiO2 unit, gives ε = 4.5×10⁻⁴. If the same diffusion and reaction model applies, the parabolic time error is ε/3, about 1.5×10⁻⁴. That is still small, but 300 times the dry value.

The estimate also requires external conditions that change slowly compared with X²/D. If gas is suddenly admitted to an existing 500 nm film, the profile must first establish itself over a time of order 0.1 s. For an oxidation step that short, the quasi-steady law is unreliable however small ε is. The relative bound ε derived above does not cover this case, because it assumes growth from a bare surface. If the film holds no dissolved oxidant at first, the moment equation still limits the delay to X²/(2D), but in a very short step the delay can take up nearly the whole step. The numerical output below gives the remaining digits of the example.

Computed values

```
SIMULATION CHECKS (dimensionless)
slowest diffusion rate x X^2/D: 9.8696
parabolic, eps=0.3: time error/eps = 0.3213
parabolic, eps=0.01: time error/eps = 0.3329
eps=0.01, X/A=0.2: error/eps = 0.1347, formula 0.1349
eps=0.01, X/A=1: error/eps = 0.2774, formula 0.2778
eps=0.01, X/A=5: error/eps = 0.3278, formula 0.3283
EXAMPLE INPUTS (rough)
temperature: 1473 K
O2 pressure: 760 Torr
oxide thickness X: 500 nm
O2 diffusivity D: 2.0e+06 nm^2/s
dissolved O2 C*: 5.0e+16 cm^-3
linear rate B/A: 0.10 nm/s
oxide density: 2.2 g/cm^3
SiO2 molar mass: 60.08 g/mol
O2 consumed per SiO2: 1.5
EXAMPLE RESULTS
SiO2 number density: 2.205e+22 cm^-3
O2 consumed per oxide volume N: 3.308e+22 cm^-3
eps = C*/N: 1.512e-06
parabolic constant B: 6.046 nm^2/s
length A: 60.5 nm
reaction constant k: 6.62e+04 nm/s
diffusion time X^2/D: 0.1250 s
slowest relaxation time: 0.0127 s
parabolic elapsed time X^2/B: 4.1347e+04 s = 11.49 h
growth time scale X/X': 8.2694e+04 s
diffusion/growth time scale: 1.512e-06
parabolic relative time error: 5.039e-07
parabolic delay: 0.0208 s
relative thickness error: 2.519e-07
thickness error: 1.26e-04 nm
linear-parabolic time: 4.6347e+04 s
linear-parabolic relative time error: 5.008e-07
LARGER EFFECTS AND LIMITS (rough)
linear term over parabolic time, A/X: 12.1 %
1 K change in B (E=1.2 eV): 0.64 %
1 Torr change in B: 0.13 %
fast first 20 nm, time saved: 0.57 %
Si face, B/A 10 times lower: time x 1.97
all CO burnt at interface: time +33 %
reaction Gibbs energy: -800 kJ/mol
equilibrium O2 at 1 atm CO: 1.2e-19 atm
steam: dissolved H2O 3.0e+19 cm^-3
steam: eps with 3 H2O per SiO2: 4.53e-04
```
